\section*{Response of the cycle limit for clean Cu pads}

\subsection*{Question}

I grow a dielectric by atomic layer deposition on the dielectric field of a patterned surface. The field contains $M$ square Cu pads of side $L$ and area $A=L^2$, which are to stay free of nuclei. The yield $Y(n)$ is the probability that all pads are clean after $n$ cycles, and I require $Y\ge Y_*$ for a target $0<Y_*<1$. In which direction, and by how much, does the allowed number of cycles move under each of these changes, made one at a time?
\begin{itemize}
\item[(a)] The nucleation rate on Cu is halved.
\item[(b)] The initial density of nuclei is halved.
\item[(c)] The number of pads is doubled.
\item[(d)] The number of pads is tripled.
\item[(e)] The pad side shrinks to $4/5$ of its value.
\item[(f)] The target rises from 0.90 to 0.95.
\item[(g)] The temperature rises from 500 K to 520 K.
\end{itemize}

\subsection*{Premises and cycle limit}

I call a pad clean if no nucleus lies on it; film spreading sideways from the field is not counted. Nuclei neither move nor disappear. Before the first cycle, defects provide nuclei at independent random positions with uniform mean density $N_0$. Each cycle adds nuclei to clean Cu, again independently and uniformly, with mean density $J>0$, the same in every cycle. The field gains a thickness $g$ per cycle from the first cycle on.

I divide the total pad area $S=MA$ into $K$ equal cells. For large $K$ each cell holds an initial nucleus with probability $SN_0/K$, so
\begin{equation}
Y(0)=\lim_{K\to\infty}\left(1-\frac{SN_0}{K}\right)^{K}=e^{-SN_0}.
\end{equation}
If all pads are still clean, the whole area $S$ is exposed in the next cycle, and by the same argument it survives that cycle with probability $e^{-SJ}$. Multiplying these conditional probabilities gives
\begin{equation}\label{eq:yield}
Y(n)=\exp\left[-MA\,(N_0+Jn)\right].
\end{equation}
With the yield budget $B=\ln(1/Y_*)$, the requirement reads $S(N_0+Jn)\le B$, or
\begin{equation}\label{eq:limit}
n\le n_*=\frac{1}{J}\left[\frac{\ln(1/Y_*)}{MA}-N_0\right]
=\frac{B}{SJ}\,(1-f),\qquad f=\frac{SN_0}{B}.
\end{equation}
Here $f$ is the fraction of the budget spent on initial defects. For $f\le1$ the largest allowed cycle count is $n_{\max}=\lfloor n_*\rfloor$, and the field thickness is $g\,n_{\max}$. For $f>1$ the target is missed before deposition starts, and no cycle is allowed.

\subsection*{Baseline}

I assume $M=1000000$, $L=100$ nm, $g=0.1$ nm, $N_0=400$ cm$^{-2}$ and $J=10$ cm$^{-2}$ per cycle at $T_0=500$ K. For the temperature dependence I assume that $N_0$ and $g$ stay fixed while
\begin{equation}\label{eq:arr}
J(T)=J(T_0)\exp\left[-\frac{E}{k_B}\left(\frac1T-\frac1{T_0}\right)\right],
\end{equation}
with Boltzmann's constant $k_B$ and an assumed activation energy $E=0.6$ eV. All numbers below belong to this model of a Cu pad.

For $Y_*=0.90$ the budget is $B=0.1054$. With $S=0.0100$ mm$^2$, the tolerable mean density is $B/S=1054$ cm$^{-2}$, so $f=0.380$ and $n_*=65.4$. Equation~\eqref{eq:yield} gives $Y=0.9003$ after 65 cycles and $Y=0.8994$ one cycle later, on either side of the target.

\subsection*{Predictions by reasoning}

I read Eq.~\eqref{eq:limit} as a margin, $B/S-N_0$, divided by the amount $J$ that each cycle uses up.

In (a) the margin is unchanged and is used up half as fast, so $n_*$ doubles.

In (b) the margin widens by $N_0/2$. The limit rises by $N_0/(2J)=20$ cycles, whatever the pad area and the target.

In (c) the tolerable density halves while the same $N_0$ is subtracted from it. The margin, and with it $n_*$, must fall to less than half.

In (d) I compare the area factor with $1/f=2.63$, the factor at which the margin vanishes. Tripling exceeds it, so I expect no allowed cycle.

In (e) the area falls to $16/25$ of its value. The tolerable density rises by the factor $25/16$ at fixed $N_0$, so $n_*$ rises by more than that factor.

In (f) the permitted loss $q=1-Y_*$ is halved. Since
\begin{equation}
B=-\ln(1-q)=q+\frac{q^2}{2}+\frac{q^3}{3}+\cdots,
\end{equation}
the first term of the budget halves and every later term falls by more. The budget drops below half, and because $n_*$ depends on $B$ and $S$ through $B/S$, the limit must end up lower than in (c).

In (g) the rate rises and the margin stays fixed, so $n_*$ falls. Equation~\eqref{eq:arr} gives $d\ln n_*/dT=-E/(k_BT^2)$. Using the slope at $T_0$ over the whole step, I estimate a factor of 0.573 on $n_*$.

\subsection*{Calculation}

I multiply one parameter by a factor $s>0$ and call the new limit $n_*'$. With $f<1$ denoting the baseline fraction, Eq.~\eqref{eq:limit} gives
\begin{equation}\label{eq:ratio}
\frac{n_*'}{n_*}=
\begin{cases}
1/s, & J\to sJ,\\
(1-sf)/(1-f), & N_0\to sN_0,\\
(1/s-f)/(1-f), & S\to sS,\\
(s-f)/(1-f), & B\to sB.
\end{cases}
\end{equation}
Differentiating at $s=1$ gives the sensitivities
\begin{equation}
\frac{\partial\ln n_*}{\partial\ln J}=-1,\qquad
\frac{\partial\ln n_*}{\partial\ln N_0}=-\frac{f}{1-f},\qquad
\frac{\partial\ln n_*}{\partial\ln S}=-\frac{\partial\ln n_*}{\partial\ln B}=-\frac{1}{1-f}.
\end{equation}
At the baseline the sensitivity to $N_0$ is $-0.612$ and that to $S$ is $-1.61$. The area sensitivity is the sum of those to $J$ and $N_0$, because scaling $S$ in Eq.~\eqref{eq:yield} is the same as scaling both densities.

Case (f) multiplies $B$ by $s=0.487$, and case (g) multiplies $J$ by $s=1.71$. The table lists the ratios from Eq.~\eqref{eq:ratio} and the limits from Eq.~\eqref{eq:limit}. Its last column is the yield I obtain if I keep the baseline count of 65 cycles after the change.

\begin{center}
\begin{tabular}{lccccc}
\hline
Change & $n_*'/n_*$ & $n_*'$ & $n_{\max}$ & $g\,n_{\max}$ (nm) & $Y$ \\
\hline
Baseline & 1 & 65.4 & 65 & 6.5 & 0.900 \\
(a) $J$ halved & 2 & 130.7 & 130 & 13.0 & 0.930 \\
(b) $N_0$ halved & 1.31 & 85.4 & 85 & 8.5 & 0.919 \\
(c) $M$ doubled & 0.194 & 12.7 & 12 & 1.2 & 0.811 \\
(d) $M$ tripled & $-0.0747$ & $-4.9$ & none & -- & 0.730 \\
(e) $L\to 4L/5$ & 1.91 & 124.6 & 124 & 12.4 & 0.935 \\
(f) higher target & 0.173 & 11.3 & 11 & 1.1 & 0.900 \\
(g) higher temperature & 0.585 & 38.3 & 38 & 3.8 & 0.860 \\
\hline
\end{tabular}
\end{center}

Each sign and bound agrees with my prediction. In (d) the negative $n_*'$ reflects a starting yield $Y(0)=0.887$, already below the target. In (f) the yield is unchanged, since the target does not enter Eq.~\eqref{eq:yield}. In (g) my estimate overstates the loss, because the magnitude of the slope decreases as $T$ rises.

\subsection*{Consequences}

Halving $N_0$ gains more than halving $J$ when $(1-f/2)/(1-f)>2$, that is, for $2/3<f<1$. My baseline lies below this range, so halving the rate is the more effective change.

To undo the doubling of the pad count through $N_0$ alone, I would need the density $N_0-B/(2S)$, which is negative for $f<1/2$. My baseline has $f<1/2$, and removing every initial defect brings the limit back to 52.7, short of the original 65.4. To undo the doubling through $J$ alone, I must multiply the rate by $r=(1/2-f)/(1-f)=0.194$. By Eq.~\eqref{eq:arr} this requires the temperature
\begin{equation}
T_c=\left(\frac{1}{T_0}-\frac{k_B}{E}\ln r\right)^{-1},
\end{equation}
which is 447 K in the model. For the tripled pad count no reduction of $J$ restores the target, because $Y(0)$ does not contain $J$. At the baseline rate, a first cycle becomes allowed once $N_0$ is lowered to $B/(3S)-J=341.2$ cm$^{-2}$ or less.